# Appendix: The hindered planar rotor and interstitial oxygen in germanium

An atom that circles an axis in a crystal has the Hamiltonian

$$H=-B\frac{d^2}{d\varphi^2}+\frac{V_0}{2}\left(1-\cos N\varphi\right),\qquad B=\frac{\hbar^2}{2I},$$

with moment of inertia $I$, barrier height $V_0>0$ and an integer $N\ge 2$ of equivalent wells. Energies are counted from the potential minimum, and wave functions have period $2\pi$ in $\varphi$. The problems below derive the spectrum for low and for high barriers and apply it to oxygen at a bond centre in germanium.

## Problem 1. From the bond centre to the rotor

An oxygen atom of mass $m$ moves on a circle of radius $r$ in the plane that is perpendicular to a ⟨111⟩ axis of germanium and contains the centre of a Ge–Ge bond. The Ge atoms are held in positions that keep the $D_{3d}$ symmetry of the bond centre in the diamond structure. Find $B$, and find which harmonics the potential may contain.

**Solution.** On the circle the kinetic energy is $L_z^2/(2mr^2)$ with $L_z=-i\hbar\,d/d\varphi$. Hence $I=mr^2$ and

$$B=\frac{\hbar^2}{2mr^2}.$$

The group contains a rotation by $2\pi/3$ about the axis and the inversion through the bond centre. The inversion maps the circle onto itself and takes $\varphi$ to $\varphi+\pi$. The inversion followed by the rotation through $-2\pi/3$ takes $\varphi$ to $\varphi+\pi/3$. The potential therefore has period $\pi/3$. The threefold harmonic $\cos3\varphi$ changes sign under the inversion and drops out.

The group also contains mirror planes through the axis. With $\varphi$ measured from one of them, $V(-\varphi)=V(\varphi)$, so that

$$V(\varphi)=\sum_{k\ge0}v_k\cos 6k\varphi .$$

The model keeps $k=0$ and $k=1$. The minimum of the $k=1$ term lies at $\varphi=0$ or at $\varphi=\pi/6$. Moving the origin to it, and choosing the zero of energy there, gives the Hamiltonian above with $N=6$.

## Problem 2. Sectors and the single parameter

Show that $H$ splits into $N$ independent problems, and that their energies in units of $N^2B$ depend on the barrier through one ratio.

**Solution.** Take the basis $|l\rangle=e^{il\varphi}/\sqrt{2\pi}$ with integer $l$. Since $\cos N\varphi=(e^{iN\varphi}+e^{-iN\varphi})/2$, the nonzero matrix elements are

$$\langle l|H|l\rangle=Bl^2+\frac{V_0}{2},\qquad \langle l\pm N|H|l\rangle=-\frac{V_0}{4}.$$

The potential changes $l$ by multiples of $N$, so the remainder $j$ of $l$ modulo $N$ is conserved. Put $l=j+Nn$ with integer $n$, and define

$$q=\frac{V_0}{N^2B},\qquad E=N^2B\,\varepsilon .$$

In sector $j$ the matrix for $\varepsilon$ has the elements

$$h_{nn}=\left(n+\frac jN\right)^2+\frac q2,\qquad h_{n,n\pm1}=-\frac q4 .$$

This is the Mathieu problem in matrix form. For a given sector the barrier enters through $q$, so the energy with which $V_0$ has to be compared is $N^2B$.

The reflection $\varphi\to-\varphi$ commutes with $H$ and exchanges the sectors $j$ and $-j$, which therefore have equal spectra. The states $l$ and $-l$ share a sector if and only if $2l$ is a multiple of $N$. For every other $l$ the reflection partners lie in different sectors, and their degeneracy survives for every $V_0$.

## Problem 3. Low barrier: the free-rotor limit

Find the levels to second order in $V_0$ for $2|l|\ne N$, and find which pairs $\pm l$ split in first order.

**Solution.** In first order each level with $2|l|\ne N$ moves up by the mean potential:

$$E_l\simeq Bl^2+\frac{V_0}{2}.$$

The potential couples the pair $\pm l$ directly when the two quantum numbers differ by $N$, that is, when $2|l|=N$. This requires an even $N$. In the space of these two states the off-diagonal element is $-V_0/4$, and the eigenvalues are

$$E_{N/2}^{\mp}=\frac{N^2B}{4}+\frac{V_0}{2}\mp\frac{V_0}{4}.$$

The splitting is $V_0/2$. The lower state is $\cos(N\varphi/2)$, whose density peaks in the wells. The upper state is $\sin(N\varphi/2)$, whose density peaks on the barriers.

For the other levels the second-order shift comes from $l+N$ and $l-N$:

$$\Delta E_l=\frac{V_0^2}{16B}\left[\frac{1}{l^2-(l+N)^2}+\frac{1}{l^2-(l-N)^2}\right]=-\frac{V_0^2}{8B\,(N^2-4l^2)} .$$

This form holds for $|l|\ne N/2$ and $|l|\ne N$. The expansion requires $V_0/4$ to be small against the energy denominators, $V_0\ll4BN\,\big|N-2|l|\big|$. For the ground level this reads $V_0\ll4N^2B$.

For the pair $|l|=N/2$, each state also couples to one outer state, $3N/2$ or $-3N/2$, which lies higher by $2N^2B$. Both members move by

$$-\frac{(V_0/4)^2}{2N^2B}=-\frac{V_0^2}{32N^2B},$$

and the splitting keeps its first-order value through second order.

The pair $|l|=N$ is coupled in two steps through $l=0$. The even combination $\cos N\varphi$ has the matrix element $-\sqrt2\,V_0/4$ with $l=0$, whereas the odd combination has none. The states $|l|=2N$ shift both combinations equally. The splitting is therefore

$$E_N^{\rm even}-E_N^{\rm odd}=\frac{2(V_0/4)^2}{N^2B}=\frac{V_0^2}{8N^2B}.$$

It is of second order, in contrast to that of the pair $|l|=N/2$.

## Problem 4. High barrier: libration in one well

Find the lowest levels of a single well for $q\gg1$, including the leading anharmonic correction.

**Solution.** Near $\varphi=0$,

$$V=\frac{V_0N^2}{4}\varphi^2-\frac{V_0N^4}{48}\varphi^4+\dots$$

An oscillator $-B\,d^2/d\varphi^2+K\varphi^2$ has the quantum $2\sqrt{BK}$. With $K=V_0N^2/4$,

$$\hbar\omega=N\sqrt{V_0B}=N^2B\sqrt q .$$

Half of the zero-point energy is potential energy, so $K\sigma^2=\hbar\omega/4$ for the ground-state variance $\sigma^2=\langle\varphi^2\rangle$. This gives

$$\sigma^2=\frac1N\sqrt{\frac B{V_0}},\qquad N^2\sigma^2=\frac1{\sqrt q}.$$

In the oscillator state $\nu$ the variance is $(2\nu+1)\sigma^2$, so the phase $N\varphi$ stays small when $\sqrt q\gg2\nu+1$, which is the condition for the expansion.

The fourth moment in this state is $\langle\varphi^4\rangle=3\sigma^4(2\nu^2+2\nu+1)$. First-order perturbation theory with the quartic term yields

$$E_\nu\simeq\hbar\omega\left(\nu+\tfrac12\right)-\frac{N^2B}{16}\left(2\nu^2+2\nu+1\right).$$

The lowest librational transition is

$$E_1-E_0\simeq N\sqrt{V_0B}-\frac{N^2B}{4}.$$

## Problem 5. High barrier: the form of the tunnelling band

Let $w(\varphi)$ be the normalised ground state of one well, with energy $E_w$. It belongs to an auxiliary potential that equals $V$ for $|\varphi|\le\pi/N$ and stays at $V_0$ outside. Derive the energies of the $N$ coupled wells from $w$ at the barrier top.

**Solution.** In sector $j$ a rotation by $2\pi/N$ multiplies the wave function by a phase. To leading order in the tail of $w$, with the angle unrolled onto a line,

$$\Psi_j(\varphi)=\sum_p e^{ip\theta}\,w\!\left(\varphi-\frac{2\pi p}{N}\right),\qquad \theta=\frac{2\pi j}{N}.$$

Within the cell $|\varphi|\le b=\pi/N$, both $w$ and the true wave function obey the Schrödinger equation with the same $V$. Multiply each equation by the other function, subtract, and integrate over the cell. With $\int w\Psi_j\,d\varphi\simeq1$,

$$E_j-E_w\simeq-B\left[w\Psi_j'-\Psi_jw'\right]_{-b}^{\,b}.$$

At each edge two wells contribute. Since $w$ is even, at $\varphi=b$

$$\Psi_j=(1+e^{i\theta})\,w(b),\qquad \Psi_j'=(1-e^{i\theta})\,w'(b),$$

and the bracketed function equals $-2e^{i\theta}w(b)w'(b)$. At $\varphi=-b$ it equals $+2e^{-i\theta}w(b)w'(b)$. The difference gives $E_j-E_w\simeq4B\,w(b)w'(b)\cos\theta$. Because $w'(b)<0$,

$$E_j=E_w-2t\cos\frac{2\pi j}{N},\qquad t=2B\,|w(b)\,w'(b)|,\qquad j=0,\dots,N-1 .$$

For even $N$ the band has the width $4t$. The level $j=0$ is lowest.

## Problem 6. High barrier: the tunnelling amplitude

Find $t$ to leading order for $\sqrt q\gg1$, including its prefactor.

**Solution.** Put $s=\sqrt{V_0/B}=N\sqrt q$ and $u=N\varphi/2$. Then $V/B=s^2\sin^2u$, and the harmonic ground-state energy is $E_w\simeq BNs/2$. Write $w=A\,e^{-S_0-S_1}$, with $S_0$ of order $s$ and $S_1$ of order one. For $0\le\varphi\le b$ the two leading orders of the Schrödinger equation are

$$S_0'=s\sin u,\qquad S_1'=\frac{S_0''-Ns/2}{2S_0'}=-\frac N4\tan\frac u2 .$$

Integration from $\varphi=0$ gives

$$w=\frac{A}{\cos(N\varphi/4)}\exp\left[-\frac{2s}{N}\left(1-\cos\frac{N\varphi}{2}\right)\right].$$

What remains of the equation is

$$\frac{(H-E_w)w}{w}=-\frac{N^2B}{16}\left(\sec^2\frac{N\varphi}4+\tan^2\frac{N\varphi}4\right).$$

In the cell its magnitude is at most $3N^2B/16$. Divided by $E_w$ this is $3/(8\sqrt q)$, which vanishes for large $q$.

Near $\varphi=0$ the function becomes the Gaussian $A\,e^{-Ns\varphi^2/4}$, whose variance is the $\sigma^2$ of Problem 4. Normalisation gives $A^2=\sqrt{Ns/(2\pi)}$. At the barrier top $u=\pi/2$, and

$$w(b)=\sqrt2\,A\,e^{-2s/N},\qquad w'(b)\simeq-s\,w(b).$$

The slope omits $S_1'=-N/4$, which is smaller than $s$ by the factor $1/(4\sqrt q)$. Inserting both values into $t=2B|ww'|$ yields

$$t\simeq4B\sqrt{\frac{N}{2\pi}}\left(\frac{V_0}{B}\right)^{3/4}\exp\left[-\frac4N\sqrt{\frac{V_0}{B}}\right]
=2\sqrt{\frac2\pi}\,N^2B\,q^{3/4}e^{-4\sqrt q}.$$

The exponent equals the action integral from one minimum to the next:

$$\int_0^{2\pi/N}\sqrt{\frac VB}\,d\varphi=\sqrt{\frac{V_0}B}\int_0^{2\pi/N}\sin\frac{N\varphi}2\,d\varphi=\frac4N\sqrt{\frac{V_0}B}.$$

## Problem 7. Connecting the two limits

For $N=6$, follow the lowest level of each sector from $V_0=0$ to the tunnelling limit, and compare the intervals.

**Solution.** For $V_0>0$ each sector matrix is tridiagonal with nonzero off-diagonal elements, so its eigenvalues are simple. Levels of one sector therefore do not cross as $V_0$ grows, and the lowest level remains the lowest.

Label the sectors by $j=0,\pm1,\pm2,3$. As $V_0\to0$ their lowest levels tend to $0$, $B$, $4B$ and $9B$, with degeneracies 1, 2, 2, 1 in the six-level group. The fourth level is the lower member of the split pair $|l|=3$. Its upper member belongs to the next group.

In the tunnelling limit the same sectors have the energies $-2t$, $-t$, $+t$ and $+2t$ relative to $E_w$, again with degeneracies 1, 2, 2, 1. The successive intervals change from the ratio $1:3:5$ for the free rotor to $1:2:1$ for tunnelling. These ratios contain neither $B$ nor $t$, so they tell the two limits apart without knowledge of the radius.

## Problem 8. Interstitial oxygen in germanium

Apply the results to the model of Problem 1 with $m$ = 15.995 amu and an assumed radius $r$ = 0.6 Å. Treat two assumed barriers, a low one of 1 meV and a high one of 150 meV.

**Solution.** *Scales.* The rotational constant is $B$ = 0.363 meV. With $N=6$ the scale for the barrier is $N^2B$ = 13.1 meV. The low barrier exceeds $B$ but gives $q$ = 0.0765. The high barrier gives $q$ = 11.5 and $\sqrt q$ = 3.39.

*Low barrier.* Problem 3 supplies the levels to second order. For comparison, the sector matrices of Problem 2 are diagonalised with $n$ from $-15$ to $15$. Energies are in meV, counted from the potential minimum.

| State | Sector $j$ | Second order | Matrix |
|---|---|---|---|
| $l=0$ | 0 | 0.4904 | 0.4904 |
| $l=\pm1$ | $\pm1$ | 0.8522 | 0.8522 |
| $l=\pm2$ | $\pm2$ | 1.935 | 1.935 |
| $\lvert l\rvert=3$, lower | 3 | 3.514 | 3.514 |
| $\lvert l\rvert=3$, upper | 3 | 4.014 | 4.014 |

The pairs $l=\pm1$ and $l=\pm2$ stay degenerate. The pair $|l|=3$ is split by $V_0/2$ = 0.500 meV. The pair $|l|=6$ is split in second order, by 0.00957 meV. The model atom is thus a nearly free rotor although its barrier is larger than $B$: what counts is that $V_0$ is small against $N^2B$.

*High barrier.* The harmonic quantum is $N\sqrt{V_0B}$ = 44.3 meV. The anharmonic correction lowers the first librational transition to 41.0 meV. The matrix for $j=0$ gives 40.7 meV.

The formula of Problem 6 gives the tunnelling amplitude $t$ = 1.69 × 10⁻⁴ meV. One quarter of the width of the lowest band, taken from the matrices for $j=0$ and $j=3$, is 1.58 × 10⁻⁴ meV. The six levels of this band follow the $1:2:1$ pattern.

*Result.* For the planar motion of oxygen about ⟨111⟩ with a sixfold potential, the limits are

$$V_0\ll N^2B:\quad E_l\simeq Bl^2+\frac{V_0}2,\ \text{with the pair } |l|=3 \text{ split by } \frac{V_0}2,$$

$$V_0\gg N^2B:\quad \hbar\omega=6\sqrt{V_0B},\qquad E_j=E_w-2t\cos\frac{\pi j}3,\qquad t\propto\left(\frac{V_0}{B}\right)^{3/4}\exp\left[-\frac23\sqrt{\frac{V_0}B}\right].$$

The first line applies to levels that also meet the condition on the energy denominators in Problem 3. In the second line the proportionality is taken at fixed $B$. The numerical energies belong to the model with the assumed radius and barriers.